**Photodetachment from a zero-range potential: numerical tests**

The program tests the cross section \(\sigma=(32\pi/3)\,\alpha\,\kappa k^3/(k^2+\kappa^2)^3\) and its maximum \((4\pi/3)\alpha/\kappa^2\) at photon energy \(2B\). Here \(B\) is the binding energy, \(\kappa\) the decay constant of the bound state, \(k\) the wavenumber of the free electron and \(\alpha\) the fine-structure constant. It asserts that the dipole element from three-dimensional quadrature agrees with the formula and with the momentum form, and that radial quadrature gives the same cross section and peak for three binding energies. It also asserts that the integrated oscillator strength is one. A separate solver for a finite square well tests the normalisation factor, the approximately cubic growth of the p-wave phase with well radius, the small peak shift and the threshold law. For \(B=0.80\) eV the output gives a peak of 14.56 Mb at 1.60 eV. A core of radius 0.10 nm moves the peak to 1.623 eV and raises it to 24.3 Mb; adding a polarisation tail to the potential, with the dipole operator still \(\mathbf r\), gives 1.598 eV and 30.9 Mb. These last two values leave out the dipole that the light induces in the core, which shifts the peak by more than the remaining 0.002 eV offset from \(2B\).

## Verification by program

```python
# Photodetachment of one s electron bound by a zero-range potential.
# Result under test (atomic units):
#   sigma = (32 pi/3) alpha kappa k^3 / (k^2 + kappa^2)^3,
# with its maximum (4 pi/3) alpha / kappa^2 at photon energy 2 B.
# B = kappa^2/2: binding energy; k: wavenumber of the free electron;
# omega = (k^2 + kappa^2)/2: photon energy; alpha: fine-structure constant.
# A finite well of radius R, with an optional polarisation tail
# -pol/(2 r^4) outside it, tests the zero-range limit and its sensitivity to
# the potential. The dipole operator stays r throughout: the dipole that the
# light induces in a polarisable core is left out.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

ALPHA = const.fine_structure
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_NM = BOHR_M * 1e9
MB = BOHR_M**2 / 1e-22          # one square bohr in megabarn


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


def sigma_formula(omega, binding):
    kappa = np.sqrt(2 * binding)
    k = np.sqrt(2 * (omega - binding))
    return 32 * np.pi / 3 * ALPHA * kappa * k**3 / (k**2 + kappa**2)**3


def regular(x):                 # x j1(x)
    return np.sin(x) / x - np.cos(x)


def regular_slope(x):
    return np.cos(x) / x - np.sin(x) / x**2 + np.sin(x)


def irregular(x):               # -x y1(x)
    return np.cos(x) / x + np.sin(x)


def irregular_slope(x):
    return -np.sin(x) / x - np.cos(x) / x**2 + np.cos(x)


def sigma_from_radial(omega, k, dipole, norm):
    # energy-normalised p wave; angular factor 1/3 for s to p
    return 4 * np.pi**2 * ALPHA * omega / 3 * 2 / (np.pi * k) * dipole**2 / norm


def sigma_quadrature(omega, binding):
    kappa = np.sqrt(2 * binding)
    k = np.sqrt(2 * (omega - binding))
    r, w = gauss(0, 40 / kappa, 400)
    u = np.exp(-kappa * r)
    return sigma_from_radial(omega, k, np.sum(w * u * r * regular(k * r)),
                             np.sum(w * u**2))


def finite_core(binding, radius, pol):
    """Return a function omega -> (cross section, tangent of p phase)."""
    kappa = np.sqrt(2 * binding)
    r_max = 27 / kappa
    r_out, w_out = gauss(radius, r_max, 300)
    r_in, w_in = gauss(0, radius, 40)
    options = dict(method="DOP853", rtol=1e-11, atol=1e-14)
    bound = solve_ivp(
        lambda r, y: [y[1], (kappa**2 - pol / r**4) * y[0]],
        (r_max, radius), [1.0, -kappa],
        t_eval=np.append(r_out[::-1], radius), **options)
    assert bound.success
    u_edge = bound.y[0, -1]
    log_slope = bound.y[1, -1] / u_edge
    q = brentq(lambda p: p / np.tan(p * radius) - log_slope,
               1e-5 / radius, (np.pi - 1e-5) / radius, xtol=1e-14)
    u_out = bound.y[0, :-1][::-1] / u_edge
    u_in = np.sin(q * r_in) / np.sin(q * radius)
    norm = np.sum(w_out * u_out**2) + np.sum(w_in * u_in**2)

    def evaluate(omega):
        k = np.sqrt(2 * (omega - binding))
        p = np.sqrt(q**2 + kappa**2 + k**2)
        wave = solve_ivp(
            lambda r, y: [y[1], (2 / r**2 - pol / r**4 - k**2) * y[0]],
            (radius, r_max),
            [regular(p * radius), p * regular_slope(p * radius)],
            t_eval=np.append(r_out, r_max), **options)
        assert wave.success
        f, fx, x = wave.y[0, -1], wave.y[1, -1] / k, k * r_max
        a = fx * irregular(x) - f * irregular_slope(x)
        b = f * regular_slope(x) - fx * regular(x)
        dipole = (np.sum(w_out * u_out * r_out * wave.y[0, :-1])
                  + np.sum(w_in * u_in * r_in * regular(p * r_in)))
        return (sigma_from_radial(omega, k, dipole / np.hypot(a, b), norm),
                b / a)
    return evaluate


def find_peak(evaluate, binding):
    h = 0.002 * binding
    return brentq(lambda w: (evaluate(w + h)[0] - evaluate(w - h)[0])
                  / evaluate(2 * binding)[0],
                  1.3 * binding, 4 * binding, xtol=1e-10)


# Example inputs: round model values
B_EV = 0.80
CORE_NM = 0.10
POL_NM3 = 0.0007
B = B_EV / HARTREE_EV
KAPPA = np.sqrt(2 * B)

# Dipole and momentum elements by three-dimensional quadrature,
# with the electron leaving at an oblique angle to the polarisation
k_test, angle = 1.3 * KAPPA, np.radians(50)
r, wr = gauss(0, 30 / KAPPA, 200)
mu, wmu = gauss(-1, 1, 60)
phi = 2 * np.pi * np.arange(64) / 64
rr, mm, pp = r[:, None, None], mu[None, :, None], phi[None, None, :]
weight = wr[:, None, None] * wmu[None, :, None] * 2 * np.pi / 64 * rr**2
phase = np.exp(-1j * k_test * rr * (np.cos(angle) * mm + np.sin(angle)
               * np.sqrt(1 - mm**2) * np.cos(pp)))
psi = np.sqrt(KAPPA / (2 * np.pi)) * np.exp(-KAPPA * rr) / rr
dpsi_dz = -mm * (KAPPA + 1 / rr) * psi
norm_3d = np.sum(weight * psi**2 * np.ones_like(pp))
length_el = np.sum(weight * phase * rr * mm * psi)
momentum_el = np.sum(weight * phase * (-1j) * dpsi_dz)
length_formula = (-1j * np.sqrt(KAPPA / (2 * np.pi)) * 8 * np.pi * k_test
                  * np.cos(angle) / (k_test**2 + KAPPA**2)**2)
omega_test = (k_test**2 + KAPPA**2) / 2
assert abs(norm_3d - 1) < 1e-8
assert abs(length_el / length_formula - 1) < 1e-7
assert abs(momentum_el / (1j * omega_test * length_el) - 1) < 1e-7

# Cross section and peak from radial quadrature, for several bindings
peak_ratios = []
for binding_ev in (0.3, B_EV, 3.0):
    b = binding_ev / HARTREE_EV
    for ratio in (1.05, 1.5, 2.0, 5.0, 20.0):
        assert abs(sigma_quadrature(ratio * b, b)
                   / sigma_formula(ratio * b, b) - 1) < 1e-7
    best = minimize_scalar(
        lambda x: -sigma_quadrature(x * b, b) / sigma_formula(2 * b, b),
        bounds=(1.01, 10), method="bounded", options={"xatol": 1e-8})
    peak_ratios.append(best.x)
    assert abs(best.x - 2) < 1e-5
    assert abs(-best.fun * sigma_formula(2 * b, b)
               / (4 * np.pi / 3 * ALPHA / (2 * b)) - 1) < 1e-7

# Total strength of one electron; t = k/kappa
strength = quad(lambda t: sigma_formula(B * (1 + t * t), B) * 2 * B * t,
                0, np.inf, epsabs=1e-12, epsrel=1e-10)[0]
strength /= 2 * np.pi**2 * ALPHA
assert abs(strength - 1) < 1e-7

# Zero-range limit of a finite well
small_nm = (0.02, 0.04)
heights, phases, shifts = [], [], []
for radius_nm in small_nm:
    radius = radius_nm / BOHR_NM
    core = finite_core(B, radius, 0.0)
    value, tangent = core(2 * B)
    heights.append(value / sigma_formula(2 * B, B))
    phases.append(tangent)
    shifts.append(find_peak(core, B) / B - 2)
    assert abs(heights[-1] - 1 / (1 - KAPPA * radius)) < (KAPPA * radius)**2
assert 6 < phases[1] / phases[0] < 12          # cubic law gives about 8
assert abs(shifts[1]) > 4 * abs(shifts[0])     # faster than second order
assert abs(shifts[1]) < 0.1 * (heights[1] - 1)

# Effect of a finite well and of a tail in the potential alone,
# and the threshold law with a finite well
core_plain = finite_core(B, CORE_NM / BOHR_NM, 0.0)
core_polar = finite_core(B, CORE_NM / BOHR_NM, POL_NM3 / BOHR_NM**3)
threshold_power = np.log2(core_plain(1.002 * B)[0] / core_plain(1.001 * B)[0])
assert abs(threshold_power - 1.5) < 0.02
peak_plain = find_peak(core_plain, B)
peak_polar = find_peak(core_polar, B)

sigma_max = sigma_formula(2 * B, B)
half_low, half_high = [
    brentq(lambda x: sigma_formula(x * B, B) / sigma_max - 0.5, lo, hi)
    for lo, hi in ((1.0001, 2), (2, 50))]
wavelength_nm = const.h * const.c / (2 * B_EV * const.e) * 1e9

print(f"Binding energy B: {B_EV:.2f} eV")
print(f"Decay constant kappa: {KAPPA / BOHR_NM:.4f} 1/nm")
print(f"Decay length 1/kappa: {BOHR_NM / KAPPA:.4f} nm")
for energy in (0.9, 1.2, 1.6, 2.4, 4.0, 8.0):
    print(f"Cross section at {energy:.1f} eV: "
          f"{sigma_formula(energy / HARTREE_EV, B) * MB:.3f} Mb")
print(f"Peak photon energy / B, by quadrature: {peak_ratios[1]:.5f}")
print(f"Peak photon energy: {peak_ratios[1] * B_EV:.4f} eV")
print(f"Wavelength at 2B: {wavelength_nm:.1f} nm")
print(f"Peak cross section: {sigma_max * MB:.3f} Mb")
print(f"Peak cross section: {sigma_max * MB * 1e-18:.3e} cm2")
print(f"Lower half-maximum energy: {half_low * B_EV:.3f} eV")
print(f"Upper half-maximum energy: {half_high * B_EV:.3f} eV")
print(f"Integrated oscillator strength: {strength:.6f}")
for i, radius_nm in enumerate(small_nm):
    print(f"Well radius {radius_nm:.2f} nm, sigma(2B)/zero-range: "
          f"{heights[i]:.4f}")
    print(f"  estimate 1/(1-kappa R): "
          f"{1 / (1 - KAPPA * radius_nm / BOHR_NM):.4f}")
    print(f"  tangent of p-wave phase at 2B: {phases[i]:.3e}")
    print(f"  peak shift / B: {shifts[i]:.3e}")
print(f"Core radius: {CORE_NM:.2f} nm")
print(f"kappa times core radius: {KAPPA * CORE_NM / BOHR_NM:.4f}")
print(f"Threshold power with this core: {threshold_power:.4f}")
print(f"Peak energy with this core: {peak_plain * HARTREE_EV:.4f} eV")
print(f"Peak height with this core: {core_plain(peak_plain)[0] * MB:.2f} Mb")
print(f"Core polarisability volume: {POL_NM3:.4f} nm3")
print(f"Peak energy, core and tail: {peak_polar * HARTREE_EV:.4f} eV")
print(f"Peak height, core and tail: {core_polar(peak_polar)[0] * MB:.2f} Mb")
print(f"Photon wavenumber / kappa at 2B: {ALPHA * 2 * B / KAPPA:.2e}")
print("PASS")
```

It prints:

```
Binding energy B: 0.80 eV
Decay constant kappa: 4.5823 1/nm
Decay length 1/kappa: 0.2182 nm
Cross section at 0.9 eV: 3.615 Mb
Cross section at 1.2 eV: 12.200 Mb
Cross section at 1.6 eV: 14.558 Mb
Cross section at 2.4 eV: 12.200 Mb
Cross section at 4.0 eV: 7.453 Mb
Cross section at 8.0 eV: 3.144 Mb
Peak photon energy / B, by quadrature: 2.00000
Peak photon energy: 1.6000 eV
Wavelength at 2B: 774.9 nm
Peak cross section: 14.558 Mb
Peak cross section: 1.456e-17 cm2
Lower half-maximum energy: 0.995 eV
Upper half-maximum energy: 4.085 eV
Integrated oscillator strength: 1.000000
Well radius 0.02 nm, sigma(2B)/zero-range: 1.0971
  estimate 1/(1-kappa R): 1.1009
  tangent of p-wave phase at 2B: 6.107e-05
  peak shift / B: 2.247e-04
Well radius 0.04 nm, sigma(2B)/zero-range: 1.2072
  estimate 1/(1-kappa R): 1.2244
  tangent of p-wave phase at 2B: 5.391e-04
  peak shift / B: 1.792e-03
Core radius: 0.10 nm
kappa times core radius: 0.4582
Threshold power with this core: 1.4957
Peak energy with this core: 1.6226 eV
Peak height with this core: 24.25 Mb
Core polarisability volume: 0.0007 nm3
Peak energy, core and tail: 1.5975 eV
Peak height, core and tail: 30.88 Mb
Photon wavenumber / kappa at 2B: 1.77e-03
PASS
```
